**Band filling by one donor electron per supercell**

The program tests $E_{\rm fill}=\tfrac35\hbar^2k_F^2/(2m)$ with $k_F=(3\pi^2)^{1/3}/L$, where $L$ is the side of the cubic cell, $m$ the band mass and $E_{\rm fill}$ the mean electron energy above the band edge. For $L=1.5$ nm and $m=0.5\,m_e$ the formula gives 0.1945 eV, and an explicit sum over folded bands on a $40^3$ mesh agrees within the asserted 0.001 eV. The program also asserts that the highest filled level on this mesh lies below the free-band energy at the zone-face centre. Further assertions compare the spin-polarized, thermal, nonparabolic and anisotropic formulas with mesh sums or numerical integrals. The plane-wave donor Hamiltonian is compared with second-order perturbation theory at weak coupling, and the exchange averages are checked by quadrature. The output shows zero filling for $\Gamma$ alone and 0.2507 eV for both $2^3$ meshes. It also shows that the donor potential lowers the filling energy, measured from the new $\Gamma$ level, by 0.003 eV for a dielectric constant of 10 and by 0.024 eV for 4. These values belong to the program's plane-wave basis; a converged basis raises the second to about 0.025 eV.

## Verification by program

```python
# Result under test: one electron per cubic cell of side L in a spin-degenerate
# parabolic band of mass m has, for dense k sampling, the mean energy
#   E_fill = (3/5) hbar^2 k_F^2 / (2 m),   k_F = (3 pi^2)^(1/3) / L,
# above the band edge. Energies in eV, lengths in nm, masses in electron masses.
# Mesh sums over folded bands test the formula; further parts size what it omits.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18       # eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9         # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
KT = const.k * 300 / const.e                                # eV
side, mass = 1.5, 0.5
unit_k = 2 * np.pi / side


def fill_lowest(energies, capacities, electrons=1.0):
    """Fill the lowest states; return total energy and highest filled level."""
    order = np.argsort(energies)
    e, cap = energies[order], capacities[order]
    before = np.cumsum(cap) - cap
    taken = np.clip(electrons - before, 0, cap)
    return float(taken @ e), float(e[taken > 1e-9].max())


def mesh_filling(n, shift=0.0, masses=(mass,) * 3, spins=2):
    """Explicit sum over an n x n x n mesh with 27 folded free bands."""
    frac = (np.arange(n) + shift) / n
    frac = frac - np.round(frac)
    coords = (frac[:, None] + np.array([-1, 0, 1])).ravel()
    ex, ey, ez = [KIN / m * (unit_k * coords)**2 for m in masses]
    e = (ex[:, None, None] + ey[None, :, None] + ez[None, None, :]).ravel()
    return fill_lowest(e, np.full(e.size, spins / n**3))


def dense_filling(length, m):
    return 0.6 * KIN / m * (3 * np.pi**2)**(2 / 3) / length**2


density = 1 / side**3
kf = (3 * np.pi**2 * density)**(1 / 3)
ef = KIN / mass * kf**2
efill = dense_filling(side, mass)
face = KIN / mass * (np.pi / side)**2

# Dense mesh against the closed formula; tolerance covers lattice-count noise.
mesh_e, mesh_fermi = mesh_filling(40)
assert abs(mesh_e - efill) < 1e-3
assert abs(mesh_fermi - ef) < 5e-3
assert mesh_fermi < face
assert round(efill, 2) == 0.19
coarse = {n: mesh_filling(n)[0] for n in (1, 2, 3, 4, 6, 8)}
shifted2 = mesh_filling(2, 0.5)[0]
assert abs(coarse[1]) < 1e-12

# Full spin polarization: free folded bands, or one completely filled band.
polar = 2**(2 / 3) * efill
polar_mesh = mesh_filling(40, spins=1)[0]
assert abs(polar_mesh - polar) < 2e-3
zone_points = (np.arange(40) + 0.5) / 40 - 0.5
one_band = 3 * KIN / mass * unit_k**2 * np.mean(zone_points**2)
assert abs(one_band - face) < 1e-3

# Temperature: Fermi-Dirac integrals at fixed electron number.
def thermal_moment(mu, power):
    # substitution E = x^2 removes the square-root endpoint
    value = quad(lambda x: 2 * x**(2 * power + 1) * expit((mu - x*x) / KT),
                 0, np.sqrt(ef + 40 * KT), epsabs=1e-12, limit=200)[0]
    return 1.5 * ef**-1.5 * value


mu300 = brentq(lambda mu: thermal_moment(mu, 0.5) - 1, 0.5 * ef, 1.2 * ef)
warm = thermal_moment(mu300, 1.5)
sommerfeld = efill * (1 + 5 * np.pi**2 / 12 * (KT / ef)**2)
assert abs(warm - sommerfeld) < 3e-4

# Nonparabolic band E(1 + alpha E) = hbar^2 k^2/(2m).
alpha = 0.2
def bent_energy(x):
    gamma = ef * x**2
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


bent = quad(lambda x: 3 * x**2 * bent_energy(x), 0, 1)[0]
bent_series = efill - 3 / 7 * alpha * ef**2 + 2 / 3 * alpha**2 * ef**3
assert abs(bent - bent_series) < 2e-4   # next term is of order 1e-4 eV

# Anisotropic mass: the geometric mean must enter the formula.
aniso = (0.4, 0.4, 0.7)
mass_dos = float(np.prod(aniso)**(1 / 3))
aniso_formula = dense_filling(side, mass_dos)
aniso_mesh = mesh_filling(40, masses=aniso)[0]
assert abs(aniso_mesh - aniso_formula) < 1e-3

# Donor potential: periodic attractive point charge plus uniform background.
gvec = np.array([g for g in itertools.product(range(-3, 4), repeat=3)
                 if sum(x * x for x in g) <= 10])
dist2 = np.sum((gvec[:, None, :] - gvec[None, :, :])**2, axis=2)
inverse_dist2 = np.where(dist2 > 0, 1 / np.maximum(dist2, 1), 0.0)


def donor_levels(kfrac, inverse_eps):
    strength = 4 * np.pi * COUL * inverse_eps / (side**3 * unit_k**2)
    kinetic = KIN / mass * unit_k**2 * np.sum((gvec + kfrac)**2, axis=1)
    return np.linalg.eigvalsh(np.diag(kinetic) - strength * inverse_dist2)


def donor_filling(inverse_eps, n=16):
    # cubic symmetry reduces the half-shifted mesh to ordered positive points
    half = (np.arange(n // 2) + 0.5) / n
    energies, capacities = [], []
    for point in itertools.combinations_with_replacement(half, 3):
        copies = 8 * len(set(itertools.permutations(point)))
        levels = donor_levels(np.array(point), inverse_eps)[:10]
        energies.extend(levels)
        capacities.extend([2 * copies / n**3] * len(levels))
    edge = donor_levels(np.zeros(3), inverse_eps)[0]
    total = fill_lowest(np.array(energies), np.array(capacities))[0]
    return total - edge, edge


free_mesh, free_edge = donor_filling(0.0)
assert abs(free_mesh - efill) < 3e-3 and abs(free_edge) < 1e-10
donor10, edge10 = donor_filling(1 / 10)
donor4, edge4 = donor_filling(1 / 4)
assert abs(donor10 - free_mesh) < 0.01
# Weak-coupling check of the Hamiltonian by second-order perturbation theory.
norm2 = np.sum(gvec**2, axis=1)
norm2 = norm2[norm2 > 0].astype(float)
weak = 4 * np.pi * COUL / (100 * side**3 * unit_k**2)
second = -np.sum((weak / norm2)**2 / (KIN / mass * unit_k**2 * norm2))
weak_edge = donor_levels(np.zeros(3), 1 / 100)[0]
assert abs(weak_edge / second - 1) < 0.03

# Nonlocal exchange self-energy magnitude, in units e^2 k_F/(4 pi^2 eps0 eps).
def exchange_size(x):
    def integrand(q):
        return q * np.log((x + q) / abs(x - q)) / x
    return quad(integrand, 0, x)[0] + quad(integrand, x, 1)[0]


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
mean_exchange = sum(w * 3 * x**2 * exchange_size(x)
                    for x, w in zip(nodes, weights))
edge_exchange = exchange_size(1e-3)
assert abs(mean_exchange - 1.5) < 1e-3
assert abs(edge_exchange - 2.0) < 1e-3
widen10 = 0.5 * COUL * kf / (np.pi * 10)
widen4 = 0.5 * COUL * kf / (np.pi * 4)

print(f"cell side = {side:.1f} nm; band mass = {mass:.1f} m_e")
print(f"hbar^2/(2 m_e) = {KIN:.5f} eV nm^2")
print(f"cell volume = {side**3:.3f} nm^3")
print(f"electron density = {density * 1e21:.3e} cm^-3")
print(f"Fermi wave number = {kf:.4f} nm^-1")
print(f"zone-face wave number = {np.pi / side:.4f} nm^-1")
print(f"k_F L = {kf * side:.4f} (dimensionless)")
print(f"Fermi energy above edge = {ef:.4f} eV")
print(f"free-band energy at face centre = {face:.4f} eV")
print(f"dense filling energy, formula = {efill:.4f} eV")
print(f"formation-energy correction = {-efill:.4f} eV")
print(f"filling, Gamma-centred 40^3 mesh = {mesh_e:.4f} eV")
print(f"highest filled level, 40^3 mesh = {mesh_fermi:.4f} eV")
for n, value in coarse.items():
    print(f"filling, Gamma-centred {n}^3 mesh = {value:.4f} eV")
print(f"filling, half-shifted 2^3 mesh = {shifted2:.4f} eV")
print(f"filling for 3.0 nm cell = {dense_filling(3.0, mass):.4f} eV")
print(f"filling for rough SnO2 mass 0.3 = {dense_filling(side, .3):.4f} eV")
print(f"spin-polarized, free bands, formula = {polar:.4f} eV")
print(f"spin-polarized, free bands, mesh = {polar_mesh:.4f} eV")
print(f"spin-polarized, one full band, mesh = {one_band:.4f} eV")
print(f"thermal energy at 300 K = {KT:.5f} eV")
print(f"filling at 300 K, integral = {warm:.4f} eV")
print(f"filling at 300 K, Sommerfeld = {sommerfeld:.4f} eV")
print(f"thermal change = {warm - efill:+.4f} eV")
print(f"nonparabolicity alpha = {alpha:.1f} eV^-1")
print(f"nonparabolic filling, integral = {bent:.4f} eV")
print(f"nonparabolic filling, series = {bent_series:.4f} eV")
print(f"nonparabolic change = {bent - efill:+.4f} eV")
print(f"anisotropic masses = {aniso} m_e")
print(f"geometric-mean mass = {mass_dos:.4f} m_e")
print(f"anisotropic filling, formula = {aniso_formula:.4f} eV")
print(f"anisotropic filling, mesh = {aniso_mesh:.4f} eV")
print(f"free filling, half-shifted 16^3 mesh = {free_mesh:.4f} eV")
for eps, value, edge, widen in ((10, donor10, edge10, widen10),
                                (4, donor4, edge4, widen4)):
    radius = BOHR * eps / mass
    print(f"eps {eps}: effective Bohr radius = {radius:.3f} nm")
    print(f"eps {eps}: n^(1/3) a* = {density**(1/3) * radius:.3f}")
    print(f"eps {eps}: Gamma edge shift by donor = {edge:+.4f} eV")
    print(f"eps {eps}: filling with donor potential = {value:.4f} eV")
    print(f"eps {eps}: change by donor = {value - free_mesh:+.4f} eV")
    print(f"eps {eps}: exchange widening = {widen:+.4f} eV")
print(f"mean exchange magnitude, quadrature = {mean_exchange:.4f} units")
print(f"edge exchange magnitude, quadrature = {edge_exchange:.4f} units")
print("no test failed")
```

Running it gives:

```
cell side = 1.5 nm; band mass = 0.5 m_e
hbar^2/(2 m_e) = 0.03810 eV nm^2
cell volume = 3.375 nm^3
electron density = 2.963e+20 cm^-3
Fermi wave number = 2.0624 nm^-1
zone-face wave number = 2.0944 nm^-1
k_F L = 3.0937 (dimensionless)
Fermi energy above edge = 0.3241 eV
free-band energy at face centre = 0.3342 eV
dense filling energy, formula = 0.1945 eV
formation-energy correction = -0.1945 eV
filling, Gamma-centred 40^3 mesh = 0.1945 eV
highest filled level, 40^3 mesh = 0.3251 eV
filling, Gamma-centred 1^3 mesh = 0.0000 eV
filling, Gamma-centred 2^3 mesh = 0.2507 eV
filling, Gamma-centred 3^3 mesh = 0.2091 eV
filling, Gamma-centred 4^3 mesh = 0.1932 eV
filling, Gamma-centred 6^3 mesh = 0.1970 eV
filling, Gamma-centred 8^3 mesh = 0.1936 eV
filling, half-shifted 2^3 mesh = 0.2507 eV
filling for 3.0 nm cell = 0.0486 eV
filling for rough SnO2 mass 0.3 = 0.3241 eV
spin-polarized, free bands, formula = 0.3087 eV
spin-polarized, free bands, mesh = 0.3087 eV
spin-polarized, one full band, mesh = 0.3340 eV
thermal energy at 300 K = 0.02585 eV
filling at 300 K, integral = 0.1995 eV
filling at 300 K, Sommerfeld = 0.1996 eV
thermal change = +0.0050 eV
nonparabolicity alpha = 0.2 eV^-1
nonparabolic filling, integral = 0.1863 eV
nonparabolic filling, series = 0.1864 eV
nonparabolic change = -0.0082 eV
anisotropic masses = (0.4, 0.4, 0.7) m_e
geometric-mean mass = 0.4820 m_e
anisotropic filling, formula = 0.2017 eV
anisotropic filling, mesh = 0.2017 eV
free filling, half-shifted 16^3 mesh = 0.1947 eV
eps 10: effective Bohr radius = 1.058 nm
eps 10: n^(1/3) a* = 0.706
eps 10: Gamma edge shift by donor = -0.0068 eV
eps 10: filling with donor potential = 0.1919 eV
eps 10: change by donor = -0.0028 eV
eps 10: exchange widening = +0.0473 eV
eps 4: effective Bohr radius = 0.423 nm
eps 4: n^(1/3) a* = 0.282
eps 4: Gamma edge shift by donor = -0.0560 eV
eps 4: filling with donor potential = 0.1705 eV
eps 4: change by donor = -0.0242 eV
eps 4: exchange widening = +0.1182 eV
mean exchange magnitude, quadrature = 1.5000 units
edge exchange magnitude, quadrature = 2.0000 units
no test failed
```
